# When the DFT+U+V energy correction depends only on U−V, part 1

(Sections cited here and not found follow in the second part.)

**Result.** Take two orthonormal orbitals $\varphi_1,\varphi_2$, one per site, and for each spin $\sigma$ the projected occupation matrix $n_{IJ}=\langle\varphi_I|\rho^\sigma|\varphi_J\rangle$, where $\rho^\sigma$ is the one-particle density operator. If this $2\times2$ matrix is idempotent, $n^2=n$, then

$$n_{11}(1-n_{11})=n_{22}(1-n_{22})=|n_{12}|^2 ,$$

and the DFT+U+V correction

$$E_c=\sum_\sigma\Big[\sum_I\frac U2\,n_{II}(1-n_{II})-\frac V2\sum_{I\ne J}n_{IJ}n_{JI}\Big]$$

reduces to

$$E_c=(U-V)\sum_\sigma|n_{12}|^2 .$$

The right side of the identity is a squared modulus, equal to $n_{12}^2$ only for real $n_{12}$. Idempotency is required of the projected matrix; idempotency of the full $\rho^\sigma$ is not enough. When the orbitals are varied within the span of $\varphi_1,\varphi_2$ at integer occupations, the energy and the self-consistent orbitals depend only on $U-V$, but the orbital eigenvalues depend on $U$ and $V$ separately. In a basis larger than the pair, $n$ is in general not idempotent, and energy and orbitals also depend on $U$ and $V$ separately (section 7). The algebra is in atomic units, the spin label on $n$ is dropped where one spin channel is meant, and the program behind the tests and numbers is printed after the text with its output.

## 1. The simplest states

Put one electron of spin $\sigma$ in the bonding orbital $(\varphi_1+\varphi_2)/\sqrt2$. Then $n_{IJ}=u_Iu_J^*$ with $u=(1,1)/\sqrt2$, and all four elements are $1/2$. The identity reads $\tfrac12\cdot\tfrac12=(\tfrac12)^2$. The $U$ term is $2\cdot\frac U2\cdot\frac14=\frac U4$. The sum over $I\neq J$ has the two ordered pairs $(1,2)$ and $(2,1)$, so the $V$ term is $-\frac V2\cdot2\cdot\frac14=-\frac V4$. Together they give $(U-V)/4$ per spin.

With the electron wholly on site 1, $n=\mathrm{diag}(1,0)$, both sides of the identity vanish and $E_c=0$.

Between these lies $u=(\cos\frac\theta2,\ e^{i\chi}\sin\frac\theta2)$, the most general normalized orbital up to an overall phase. It has $n_{11}=\cos^2\frac\theta2$, $n_{22}=\sin^2\frac\theta2$ and $n_{12}=u_1u_2^*=\frac12e^{-i\chi}\sin\theta$. Hence

$$n_{11}(1-n_{11})=\cos^2\tfrac\theta2\,\sin^2\tfrac\theta2=\tfrac14\sin^2\theta=|n_{12}|^2 ,$$

while $n_{12}^2=\frac14e^{-2i\chi}\sin^2\theta$ changes with $\chi$. A rephasing of $\varphi_2$ shifts $\chi$ and cannot change $n_{11}$, so only the modulus can appear. The values $\theta=\pi/2$ and $\theta=0$ return the two states above.

## 2. Where the factors in $E_c$ come from

The cancellation rests on the relative factor and sign of the two terms, so these are traced to their source. Let $c^\dagger_{I\sigma}$ create an electron in $\varphi_I$ with spin $\sigma$. Orthonormality makes these operators anticommute canonically. With $\hat n_{I\sigma}=c^\dagger_{I\sigma}c_{I\sigma}$ and $\hat N_I=\hat n_{I\uparrow}+\hat n_{I\downarrow}$, the extended Hubbard interaction is

$$\hat H_{\rm int}=U\sum_I\hat n_{I\uparrow}\hat n_{I\downarrow}+V\hat N_1\hat N_2 .$$

It is averaged in an independent-particle state: natural spin orbitals $d^\dagger_k=\sum_aC_{ak}c^\dagger_a$, with $C$ unitary and $a=(I,\sigma)$, each occupied independently with probability $f_k$. A Slater determinant has every $f_k$ equal to 0 or 1. Inverting, $c_a=\sum_kC_{ak}d_k$, and since $\langle d^\dagger_kd_l\rangle=f_k\delta_{kl}$,

$$n_{ab}\equiv\langle c_b^\dagger c_a\rangle=\sum_kC_{ak}f_kC_{bk}^* .$$

The average $\langle d^\dagger_kd^\dagger_ld_md_p\rangle$ is nonzero only if the two annihilated modes are the two created ones. For $k\ne l$, the choice $p=k$, $m=l$ gives $\langle\hat n_k\hat n_l\rangle=f_kf_l$, and the choice $m=k$, $p=l$ costs one anticommutation and gives $-f_kf_l$. So the average is $f_kf_l(\delta_{kp}\delta_{lm}-\delta_{km}\delta_{lp})$, a form that also gives the correct zero at $k=l$. For $a\neq b$, $\hat n_a\hat n_b=c^\dagger_ac^\dagger_bc_bc_a$, and

$$\langle\hat n_a\hat n_b\rangle=\sum_{klmp}C^*_{ak}C^*_{bl}C_{bm}C_{ap}\,f_kf_l(\delta_{kp}\delta_{lm}-\delta_{km}\delta_{lp})=n_{aa}n_{bb}-|n_{ab}|^2 .$$

For collinear spins $n_{ab}=0$ between opposite spins. The on-site term then has no exchange part, and of the four products in $\hat N_1\hat N_2$ only the two with equal spins have one. With $N_I=\langle\hat N_I\rangle$,

$$\langle\hat H_{\rm int}\rangle=U\sum_In^\uparrow_{II}n^\downarrow_{II}+V\Big(N_1N_2-\sum_\sigma|n^\sigma_{12}|^2\Big).$$

The part of this energy taken to be present already in the density functional is an assumption of the method, not a theorem. The fully localized limit sets it to the value of $\hat H_{\rm int}$ for sharp site occupations, continued to noninteger $N_I$:

$$E_{\rm dc}=\frac U2\sum_IN_I(N_I-1)+VN_1N_2 .$$

In $E_c=\langle\hat H_{\rm int}\rangle-E_{\rm dc}$ the term $VN_1N_2$ cancels. On one site, with $x=n^\uparrow_{II}$ and $y=n^\downarrow_{II}$,

$$Uxy-\frac U2\big[x^2+2xy+y^2-x-y\big]=\frac U2\big[x(1-x)+y(1-y)\big].$$

The remaining intersite term is $-V\sum_\sigma|n_{12}|^2=-\frac V2\sum_\sigma(n_{12}n_{21}+n_{21}n_{12})$, because $n$ is Hermitian. This is the $E_c$ written at the top. The program builds $\hat H_{\rm int}$ in the 16-dimensional Fock space and asserts that $\langle\hat H_{\rm int}\rangle-E_{\rm dc}$ equals this functional for random complex orbitals and random fractional $f_k$.

## 3. Any idempotent matrix

Write out $n^2=n$. The diagonal elements, using $n_{21}=n_{12}^*$, are

$$n_{11}=n_{11}^2+n_{12}n_{21}=n_{11}^2+|n_{12}|^2,\qquad n_{22}=|n_{12}|^2+n_{22}^2 .$$

Moving $n_{II}^2$ to the left proves $n_{II}(1-n_{II})=|n_{12}|^2$ on both sites. The off-diagonal element is $n_{12}=n_{11}n_{12}+n_{12}n_{22}$, that is

$$n_{12}\,(n_{11}+n_{22}-1)=0 .$$

An idempotent Hermitian matrix has eigenvalues 0 or 1, so its trace is 0, 1 or 2. For trace 0 or 2 it is the zero or the unit matrix, and the identity reads $0=0$. For trace 1 it is the projector on one orbital, which is the family of section 1. A nonzero $n_{12}$ therefore needs exactly one electron of that spin in the pair.

Inserting the identity, and allowing different $U_1,U_2$ on the two sites,

$$E_c=\sum_\sigma\Big[\frac{U_1}2|n_{12}|^2+\frac{U_2}2|n_{12}|^2-V|n_{12}|^2\Big]=\Big(\frac{U_1+U_2}2-V\Big)\sum_\sigma|n_{12}|^2 ,$$

which is $(U-V)\sum_\sigma|n_{12}|^2$ for equal sites.

The identity is a statement about fluctuations. Since $\hat n_{1\sigma}^2=\hat n_{1\sigma}$, the variance of $\hat n_{1\sigma}$ is $n_{11}(1-n_{11})$. By section 2 the covariance of $\hat n_{1\sigma}$ and $\hat n_{2\sigma}$ is $-|n_{12}|^2$. If the pair holds a sharp number of $\sigma$ electrons, every fluctuation on site 1 is cancelled on site 2, and variance plus covariance is zero. The $U$ term charges for the variance and the $V$ term refunds the covariance.

**Limit $U=V$.** From $\hat N_I^2=\hat N_I+2\hat n_{I\uparrow}\hat n_{I\downarrow}$ follows $\hat n_{I\uparrow}\hat n_{I\downarrow}=\frac12\hat N_I(\hat N_I-1)$. With $\hat N=\hat N_1+\hat N_2$,

$$\hat H_{\rm int}=\frac U2\big[\hat N_1^2+\hat N_2^2+2\hat N_1\hat N_2-\hat N\big]=\frac U2\hat N(\hat N-1),$$

and the same algebra on numbers gives $E_{\rm dc}=\frac U2N(N-1)$ with $N=N_1+N_2$. The difference is

$$E_c(U,U)=\frac U2\big(\langle\hat N^2\rangle-N^2\big).$$

For a determinant built within the pair, $\hat N$ is sharp and $E_c(U,U)=0$. As $E_c$ is linear in $U$ and $V$, $E_c(U,V)=E_c(U-V,0)+E_c(V,V)=E_c(U-V,0)$, a second proof that uses no matrix elements. An interaction that is the same on a site and between the sites cannot tell where in the pair an electron sits.

**Noncollinear spins.** Now $n$ is $4\times4$ with $2\times2$ spin blocks $n^{IJ}$. The on-site average gains $-U|n^{II}_{\uparrow\downarrow}|^2$. Since $\mathrm{Tr}\,(n^{II})^2=x^2+y^2+2|n^{II}_{\uparrow\downarrow}|^2$, the on-site correction becomes $\frac{U_I}2\mathrm{Tr}[n^{II}(1-n^{II})]$. All four intersite products now have exchange parts, which add to $-V\,\mathrm{Tr}[n^{12}n^{21}]$. The $(1,1)$ block of $n^2=n$ is $n^{11}=(n^{11})^2+n^{12}n^{21}$, the $(2,2)$ block has $n^{21}n^{12}$, and the two products have the same trace. So $E_c=(\frac{U_1+U_2}2-V)\,\mathrm{Tr}[n^{12}n^{21}]$, which returns the collinear form when the blocks are diagonal. The program asserts the identity, the off-diagonal condition and the energy for random collinear determinants, the energy for random noncollinear ones, and the operator identity at $U=V$, all in Fock space.

## 4. The potential does not share the property

Return to collinear spins and equal $U$. Define $v$ by $\delta E_c=\mathrm{Tr}[v\,\delta n]=\sum_{IJ}v_{IJ}\,\delta n_{JI}$, so that $v_{IJ}=\partial E_c/\partial n_{JI}$, for arbitrary Hermitian $\delta n$. Differentiating $\frac U2(n_{II}-n_{II}^2)$ and $-Vn_{12}n_{21}$,

$$v_{II}=U\big(\tfrac12-n_{II}\big),\qquad v_{12}=-Vn_{12}.$$

Set $W=U-V$ and split $U=W+V$ on the diagonal. The $V$ part of the diagonal and the off-diagonal elements together form a full matrix:

$$v=W\,\mathrm{diag}\big(\tfrac12-n_{II}\big)+V\big(\tfrac12-n\big).$$

Both forms are tested against finite differences of $E_c$ for random complex $n$ and $\delta n$.

Let the base energy $E_0[n]$ be any differentiable functional of the two-orbital density matrices, with derivative $h$, and let $H=h+v$. Variations that keep $n$ idempotent with fixed trace are unitary rotations $n\to e^{i\epsilon A}ne^{-i\epsilon A}$ with $A$ Hermitian, so $\delta n=i\epsilon[A,n]$ to first order and

$$\delta E=i\epsilon\,\mathrm{Tr}(H[A,n])=i\epsilon\,\mathrm{Tr}(A[n,H]),$$

by cyclicity of the trace. This vanishes for all $A$ if and only if $[n,H]=0$. The term $V(\frac12-n)$ commutes with $n$ and drops out of this condition, so the stationary $n$ depends on $W$ alone. It does not drop out of the spectrum. On the occupied orbital $n$ acts as 1 and the term is $-V/2$; on the empty orbital it is $+V/2$. At fixed $W$ the gap grows by $V$.

There is no conflict with section 3. An eigenvalue is $\varepsilon_k=\langle u_k|H|u_k\rangle=\mathrm{Tr}[H\,u_ku_k^\dagger]$, the derivative of the energy when $n\to n+\delta f\,u_ku_k^\dagger$ (Janak's relation). That variation makes an occupation fractional and leaves the idempotent set, where the identity no longer holds.

For unequal sites write $U_{1,2}=\bar U\pm\delta$. The extra potential is $\delta\,\mathrm{diag}(\frac12-n_{11},\,-\frac12+n_{22})$, and with $n_{22}=1-n_{11}$ both entries equal $\delta(\frac12-n_{11})$. It shifts the two levels of that spin equally and changes neither the orbitals nor the gap within that spin channel. The shift depends on $n^\sigma_{11}$, so in a spin-polarized state the two channels move by different amounts and the overall gap does change: for the broken-symmetry state of section 6 with the spins on opposite sites, $t=1$, $V=3$, $\bar U=5.5$ and $\delta=1$ eV, $|\cos\theta|=0.6$, the shifts are $\mp0.3$ eV and the overall gap falls from 5.5 to 4.9 eV. The program tests that unequal $U_1,U_2$ give the same $n$ as their mean.

## 5. A polar dimer

Take a base energy linear in $n$, $E_0=\sum_\sigma\mathrm{Tr}[hn]$, with no Hartree term, one electron per spin, $t>0$, $\Delta\geq0$, and

$$h=\begin{pmatrix}-\Delta/2&-t\\-t&\Delta/2\end{pmatrix}.$$

With the orbital of section 1, $n_{11}-n_{22}=\cos\theta$ and $n_{12}+n_{21}=\sin\theta\cos\chi$, so $\mathrm{Tr}[hn]=-\frac\Delta2\cos\theta-t\sin\theta\cos\chi$. For $0\le\theta\le\pi$ the minimum has $\chi=0$, and per spin

$$E(\theta)=-\frac\Delta2\cos\theta-t\sin\theta+\frac W4\sin^2\theta .$$

Setting $2E'(\theta)=0$ gives

$$\Delta\sin\theta+W\sin\theta\cos\theta=2t\cos\theta .$$

Both expressions are tested symbolically from the definition of $E_c$. For $\Delta>0$ the minimum lies at $\theta\le\pi/2$, because $\theta\to\pi-\theta$ keeps $\sin\theta$ and flips $\cos\theta$. It is not at an end of that interval, since $E'(0)=-t<0$ and $E'(\pi/2)=\Delta/2>0$. Dividing the condition by $\sin\theta\cos\theta$ gives $\Delta/\cos\theta+W=2t/\sin\theta$. On $(0,\pi/2)$ the left side rises to $+\infty$ and the right side falls from $+\infty$, so there is exactly one root.

For the levels, use $\frac12-n_{11}=-\frac12\cos\theta$ and $\frac12-n_{22}=+\frac12\cos\theta$. Then $h+W\,\mathrm{diag}(\frac12-n_{II})$ has diagonal $\mp\frac12(\Delta+W\cos\theta)$, which the stationarity condition turns into $\mp t\cos\theta/\sin\theta$. The matrix is therefore

$$-\frac t{\sin\theta}\begin{pmatrix}\cos\theta&\sin\theta\\\sin\theta&-\cos\theta\end{pmatrix}=-\frac{t}{\sin\theta}\,(2n-1),$$

where the last step reads off $2n_{11}-1=\cos\theta$, $2n_{22}-1=-\cos\theta$, $2n_{12}=\sin\theta$. Adding $V(\frac12-n)$,

$$H=\Big(\frac t{\sin\theta}+\frac V2\Big)(1-2n),\qquad\varepsilon_\mp=\mp\Big(\frac t{\sin\theta}+\frac V2\Big),\qquad E_{\rm gap}=\frac{2t}{\sin\theta}+V .$$

For $V\ge0$ the occupied orbital is the lower one. In the limit $W=0$, $\tan\theta=2t/\Delta$, so $2t/\sin\theta=\sqrt{\Delta^2+4t^2}$: the orbitals are those of $h$ and the gap is the bare gap plus $V$.

For an idempotent two-orbital occupation matrix and equal sites, the energy and the self-consistent orbitals depend only on $U-V$, while the levels depend on $U$ and $V$ separately; in the polar dimer the gap is $2t/\sin\theta+V$. What remains is to put numbers to the dimer, take its symmetric limit, remove the assumptions one by one, and treat more than two sites in the H$_6$ ring.
